# Why One Matched Bias Does Not Ensure Hysteresis-Free Negative-Capacitance Operation: verification in Python

```python
# RESULT UNDER TEST
# A ferroelectric in series with a transistor gate stack is stable at charge Q
# only if S(Q) = 1/C_F(Q) + 1/C_M(Q) > 0. Matching at one bias is local:
# C_M rises at inversion, S changes sign, and a full sweep becomes hysteretic.
# SYMBOLS (SI inside the program, device units in the output)
#   Q    gate charge per area          u    surface potential / thermal voltage
#   C_F  ferroelectric capacitance     C_M  insulator + semiconductor capacitance
#   a, b Landau coefficients: ferroelectric field = -a Q + b Q^3
#   t    ferroelectric thickness       S    total differential elastance
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, quad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

temperature = 300.0
acceptors = 1e24
intrinsic = 1e16
eps_semi = 12 * const.epsilon_0
eps_ins = 20 * const.epsilon_0
t_ins = 5e-9
a, b = 2e9, 3e11
t_fe = 25e-9
match_ratio = 0.8

v_th = const.k * temperature / const.e
debye = np.sqrt(eps_semi * v_th / (const.e * acceptors))
ratio = (intrinsic / acceptors) ** 2
c_ox = eps_ins / t_ins


def charge(u):
    f = u + np.expm1(-u) + ratio * (np.expm1(u) - u)
    return eps_semi * v_th / debye * np.sqrt(2 * f)


def c_semi(u):
    f = u + np.expm1(-u) + ratio * (np.expm1(u) - u)
    slope = -np.expm1(-u) + ratio * np.expm1(u)
    return eps_semi / debye * slope / np.sqrt(2 * f)


def c_stack(u):
    return 1 / (1 / c_ox + 1 / c_semi(u))


def inv_c_fe(u, t):
    return t * (-a + 3 * b * charge(u) ** 2)


def elastance(u, t):
    return inv_c_fe(u, t) + 1 / c_stack(u)


def v_stack(u):
    return v_th * u + charge(u) / c_ox


def v_gate(u, t):
    q = charge(u)
    return v_stack(u) + t * (-a * q + b * q ** 3)


# --- semiconductor charge from a direct numerical solution of Poisson's equation
def poisson_charge(u_surface):
    s = np.linspace(0, 1, 2001)
    x = 30 * np.expm1(6 * s) / np.expm1(6)      # depth in Debye lengths
    h = np.diff(x)
    width = np.sqrt(2 * u_surface)
    u = u_surface * np.clip(1 - x / width, 0, None) ** 2
    cell = (h[1:] + h[:-1]) / 2
    for _ in range(300):
        inner = u[1:-1]
        source = -np.expm1(-inner) + ratio * np.expm1(inner)
        residual = np.diff(np.diff(u) / h) - cell * source
        bands = np.zeros((3, len(inner)))
        bands[0, 1:] = 1 / h[1:-1]
        bands[1] = (-1 / h[1:] - 1 / h[:-1]
                    - cell * (np.exp(-inner) + ratio * np.exp(inner)))
        bands[2, :-1] = 1 / h[1:-1]
        step = np.clip(solve_banded((1, 1), bands, -residual), -2, 2)
        u[1:-1] = np.clip(inner + step, 0, u_surface)
        if np.max(np.abs(step)) < 1e-8:
            break
    else:
        raise AssertionError("Poisson iteration did not converge")
    density = -np.expm1(-u) + ratio * np.expm1(u)
    return eps_semi * v_th / debye * trapezoid(density, x)


poisson_error = 0.0
for u_test in (20.0, 37.0, 41.0):
    err_q = abs(poisson_charge(u_test) / charge(u_test) - 1)
    du = 0.05
    c_num = (poisson_charge(u_test + du) - poisson_charge(u_test - du)) / (2 * du * v_th)
    err_c = abs(c_num / c_semi(u_test) - 1)
    assert err_q < 1e-3 and err_c < 3e-3
    poisson_error = max(poisson_error, err_q, err_c)

# --- energies on a charge grid, and sweeps that follow a local energy minimum
q_grid = np.linspace(0, 0.07, 20001)
dq = q_grid[1] - q_grid[0]
u_table = np.linspace(0, 46, 200001)
psi_grid = np.interp(q_grid, charge(u_table), v_th * u_table)
stack_energy = (cumulative_trapezoid(psi_grid, q_grid, initial=0)
                + q_grid ** 2 / (2 * c_ox))
v_step = 0.5e-3


def fe_energy(t):
    return t * (-a * q_grid ** 2 / 2 + b * q_grid ** 4 / 4)


def sweep(energy, top):
    volts = np.arange(0, top, v_step)
    cost = np.diff(energy).tolist()
    index, path = 0, []
    for v in np.concatenate([volts, volts[::-1]]).tolist():
        while index < len(cost) and cost[index] < v * dq:
            index += 1
        while index > 0 and cost[index - 1] > v * dq:
            index -= 1
        path.append(index)
    assert max(path) < len(cost)
    up = q_grid[path[:len(volts)]]
    down = q_grid[path[len(volts):]][::-1]
    return volts, up, down


# --- stability boundary from the capacitance formula
u_scan = np.linspace(0.01, 45.5, 20001)
s_scan = elastance(u_scan, t_fe)
changes = np.where(s_scan[:-1] * s_scan[1:] < 0)[0]
assert len(changes) == 2
u_up, u_down = [brentq(elastance, u_scan[i], u_scan[i + 1], args=(t_fe,)) for i in changes]
v_up, v_down = v_gate(u_up, t_fe), v_gate(u_down, t_fe)
assert 0 < v_down < v_up
s_worst = s_scan.min()

volts, q_up, q_down = sweep(stack_energy + fe_energy(t_fe), 1.4)
sweep_up = volts[np.argmax(np.diff(q_up)) + 1]
sweep_down = volts[np.argmax(np.diff(q_down))]
assert abs(sweep_up - v_up) < 1.5 * v_step
assert abs(sweep_down - v_down) < 1.5 * v_step

# --- locally matched design point and its voltage gain
u_match = brentq(lambda u: -c_stack(u) * inv_c_fe(u, t_fe) - match_ratio, 20, u_up)
v_match = v_gate(u_match, t_fe)
du = 1e-4
gain = ((v_stack(u_match + du) - v_stack(u_match - du))
        / (v_gate(u_match + du, t_fe) - v_gate(u_match - du, t_fe)))
assert abs(gain * (1 - match_ratio) - 1) < 1e-3

# --- all states of common charge at the matched gate voltage
offset = v_gate(u_scan, t_fe) - v_match
cross = np.where(offset[:-1] * offset[1:] < 0)[0]
assert len(cross) == 3
states = [brentq(lambda u: v_gate(u, t_fe) - v_match, u_scan[i], u_scan[i + 1])
          for i in cross]
assert abs(states[0] - u_match) < 1e-6
assert [elastance(u, t_fe) > 0 for u in states] == [True, False, True]


def energy_change(u_from, u_to):
    return quad(lambda u: (v_gate(u, t_fe) - v_match) * c_semi(u) * v_th,
                u_from, u_to, epsabs=1e-13, epsrel=1e-10, limit=200)[0]


barrier = energy_change(states[0], states[1])
well = barrier + energy_change(states[1], states[2])
g_grid = stack_energy + fe_energy(t_fe) - v_match * q_grid
g_states = np.interp([charge(u) for u in states], q_grid, g_grid)
assert abs(g_states[1] - g_states[0] - barrier) < 5e-9
assert abs(g_states[2] - g_states[0] - well) < 5e-8
assert barrier > 0 and well < 0

# --- control: a constant capacitor with the matched value; and a shortened sweep
fixed_energy = q_grid ** 2 / (2 * c_stack(u_match)) + fe_energy(t_fe)
_, fixed_up, fixed_down = sweep(fixed_energy, 1.4)
fixed_loop = np.max(np.abs(fixed_up - fixed_down))
assert fixed_loop <= 2 * dq
_, short_up, short_down = sweep(stack_energy + fe_energy(t_fe), v_up - 1e-3)
short_loop = np.max(np.abs(short_up - short_down))
assert short_loop <= 2 * dq

# --- largest thickness that is stable throughout the sweep
best = minimize_scalar(lambda u: 1 / (c_stack(u) * (a - 3 * b * charge(u) ** 2)),
                       bounds=(38, 44), method="bounded", options={"xatol": 1e-8})
t_crit, u_crit = best.fun, best.x
t_simple = 1 / (a * c_ox)
loops = []
for factor in (0.98, 1.10):
    _, qa, qb = sweep(stack_energy + fe_energy(factor * t_crit), 1.4)
    loops.append(np.max(np.abs(qa - qb)))
assert loops[0] <= 2 * dq and loops[1] > 100 * dq

# --- gate voltage needed per change of surface potential in weak inversion
u_weak = 0.75 * np.log(1 / ratio)
t_subthermal = 1 / (c_ox * (a - 3 * b * charge(u_weak) ** 2))
body = []
for t in (0.0, t_crit, t_fe):
    formula = 1 + c_semi(u_weak) * (1 / c_ox + inv_c_fe(u_weak, t))
    numeric = (v_gate(u_weak + du, t) - v_gate(u_weak - du, t)) / (2 * du * v_th)
    assert abs(formula - numeric) < 1e-6
    body.append(formula)
assert t_simple < t_subthermal < t_crit < t_fe
decade = np.log(10) * v_th * 1e3

# --- output; 1 F/m^2 = 100 uF/cm^2 and 1 C/m^2 = 100 uC/cm^2
print(f"temperature: {temperature:.0f} K; thermal voltage: {v_th*1e3:.3f} mV")
print(f"acceptor density: {acceptors*1e-6:.1e} cm^-3")
print(f"intrinsic density: {intrinsic*1e-6:.1e} cm^-3")
print(f"semiconductor relative permittivity: {eps_semi/const.epsilon_0:.0f}")
print(f"insulator: {t_ins*1e9:.0f} nm, relative permittivity {eps_ins/const.epsilon_0:.0f}")
print(f"Landau a: {a:.1e} m/F; b: {b:.1e} m^5/(F C^2)")
print(f"ferroelectric thickness: {t_fe*1e9:.1f} nm")
print(f"zero-field ferroelectric charge: {100*np.sqrt(a/b):.2f} uC/cm^2")
print(f"Debye length: {debye*1e9:.3f} nm")
print(f"insulator capacitance C_ox: {100*c_ox:.3f} uF/cm^2")
print(f"|C_F| at zero charge: {100/(a*t_fe):.3f} uF/cm^2")
print(f"largest relative error against Poisson solution: {poisson_error:.1e}")
print(f"C_M near flat band: {100*c_stack(0.01):.3f} uF/cm^2")
print(f"smallest C_M in the sweep: {100*c_stack(u_scan).min():.3f} uF/cm^2")
for name, u in (("matched point", u_match), ("up fold", u_up), ("down fold", u_down)):
    print(f"{name}: gate voltage {v_gate(u, t_fe):.5f} V, charge {100*charge(u):.4f} uC/cm^2")
    print(f"{name}: surface potential {v_th*u:.5f} V")
    print(f"{name}: C_M {100*c_stack(u):.4f}, |C_F| {-100/inv_c_fe(u, t_fe):.4f} uF/cm^2")
print(f"matched point: C_M/|C_F| = {match_ratio:.2f}, voltage gain {gain:.3f}")
print(f"gate voltage from matched point to up fold: {(v_up-v_match)*1e3:.3f} mV")
print(f"surface potential from matched point to up fold: {(u_up-u_match)*v_th*1e3:.2f} mV")
print(f"most negative S from flat band into inversion: {s_worst*0.01:.4f} cm^2/uF")
print(f"series capacitance that would just cancel it: {-100/s_worst:.3f} uF/cm^2")
print(f"hysteresis width from folds: {(v_up-v_down)*1e3:.2f} mV")
print(f"sweep voltage step: {v_step*1e3:.1f} mV")
print(f"switching in energy sweep: up {sweep_up:.4f} V, down {sweep_down:.4f} V")
print("charges at matched gate voltage: "
      + ", ".join(f"{100*charge(u):.4f}" for u in states) + " uC/cm^2")
print(f"barrier out of matched state: {barrier*1e6:.4f} uJ/m^2")
print(f"energy of high-charge state minus matched state: {well*1e6:.2f} uJ/m^2")
print(f"insulator field in high-charge state: {charge(states[2])/eps_ins*1e-8:.3f} MV/cm")
print(f"charge-grid spacing: {100*dq:.5f} uC/cm^2")
print(f"loop opening, full sweep: {100*np.max(np.abs(q_up-q_down)):.4f} uC/cm^2")
print(f"loop opening, constant matched capacitor: {100*fixed_loop:.5f} uC/cm^2")
print(f"loop opening, sweep stopped 1 mV below up fold: {100*short_loop:.5f} uC/cm^2")
print(f"critical thickness t_c: {t_crit*1e9:.3f} nm at charge {100*charge(u_crit):.3f} uC/cm^2")
print(f"simple sufficient thickness 1/(a C_ox): {t_simple*1e9:.3f} nm")
print(f"loop opening at 0.98 t_c: {100*loops[0]:.5f} uC/cm^2")
print(f"loop opening at 1.10 t_c: {100*loops[1]:.4f} uC/cm^2")
print(f"weak-inversion reference: surface potential {v_th*u_weak:.4f} V")
print(f"weak-inversion C_s: {100*c_semi(u_weak):.4f} uF/cm^2")
print(f"thickness where dV_G/dpsi reaches one there: {t_subthermal*1e9:.3f} nm")
print(f"thermal limit: {decade:.3f} mV per decade of surface carrier density")
for name, m in zip(("no ferroelectric", "t = t_c", "example thickness"), body):
    print(f"{name}: dV_G/dpsi {m:.4f}, {m*decade:.3f} mV per decade")
print("no test failed")
```

Printed output:

```
temperature: 300 K; thermal voltage: 25.852 mV
acceptor density: 1.0e+18 cm^-3
intrinsic density: 1.0e+10 cm^-3
semiconductor relative permittivity: 12
insulator: 5 nm, relative permittivity 20
Landau a: 2.0e+09 m/F; b: 3.0e+11 m^5/(F C^2)
ferroelectric thickness: 25.0 nm
zero-field ferroelectric charge: 8.16 uC/cm^2
Debye length: 4.141 nm
insulator capacitance C_ox: 3.542 uF/cm^2
|C_F| at zero charge: 2.000 uF/cm^2
largest relative error against Poisson solution: 2.1e-04
C_M near flat band: 1.485 uF/cm^2
smallest C_M in the sweep: 0.300 uF/cm^2
matched point: gate voltage 0.87297 V, charge 0.6558 uC/cm^2
matched point: surface potential 1.01359 V
matched point: C_M 1.6316, |C_F| 2.0395 uF/cm^2
up fold: gate voltage 0.87605 V, charge 0.7158 uC/cm^2
up fold: surface potential 1.02908 V
up fold: C_M 2.0472, |C_F| 2.0472 uF/cm^2
down fold: gate voltage 0.68000 V, charge 2.9780 uC/cm^2
down fold: surface potential 1.13008 V
down fold: C_M 3.3282, |C_F| 3.3282 uF/cm^2
matched point: C_M/|C_F| = 0.80, voltage gain 5.000
gate voltage from matched point to up fold: 3.076 mV
surface potential from matched point to up fold: 15.49 mV
most negative S from flat band into inversion: -0.1294 cm^2/uF
series capacitance that would just cancel it: 7.726 uF/cm^2
hysteresis width from folds: 196.05 mV
sweep voltage step: 0.5 mV
switching in energy sweep: up 0.8765 V, down 0.6800 V
charges at matched gate voltage: 0.6558, 0.7977, 4.5659 uC/cm^2
barrier out of matched state: 2.9005 uJ/m^2
energy of high-charge state minus matched state: -4626.59 uJ/m^2
insulator field in high-charge state: 2.578 MV/cm
charge-grid spacing: 0.00035 uC/cm^2
loop opening, full sweep: 3.9190 uC/cm^2
loop opening, constant matched capacitor: 0.00000 uC/cm^2
loop opening, sweep stopped 1 mV below up fold: 0.00000 uC/cm^2
critical thickness t_c: 17.952 nm at charge 1.404 uC/cm^2
simple sufficient thickness 1/(a C_ox): 14.118 nm
loop opening at 0.98 t_c: 0.00000 uC/cm^2
loop opening at 1.10 t_c: 2.2638 uC/cm^2
weak-inversion reference: surface potential 0.7143 V
weak-inversion C_s: 0.3516 uF/cm^2
thickness where dV_G/dpsi reaches one there: 14.268 nm
thermal limit: 59.526 mV per decade of surface carrier density
no ferroelectric: dV_G/dpsi 1.0993, 65.437 mV per decade
t = t_c: dV_G/dpsi 0.9744, 58.000 mV per decade
example thickness: dV_G/dpsi 0.9253, 55.081 mV per decade
no test failed
```
